# Temperature dependence of Si-H dephasing by exchange with a damped mode: verification in Python

```python
"""Exchange dephasing of a Si-H stretch by a damped low-frequency mode.

Result under test: for fast exchange, (2n+1)|delta| << eta, the dephasing FWHM is
    Gamma = 2 delta^2 n(n+1) / eta,
so with fixed delta and eta the ratio Gamma(300 K)/Gamma(150 K) equals
    4 cosh^2( hbar omega0 / (2 k 300 K) ), about 5.1 for omega0 = 210 cm^-1.

Symbols: omega0 = low-mode wavenumber; delta = shift of the stretch per
low-mode quantum; eta = energy damping rate of the low mode; n = its Bose
occupation; m = its quantum number. Rates are divided by 2 pi c (cm^-1).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

K_CM = const.k / (const.h * const.c * 100.0)   # Boltzmann constant, cm^-1/K
C_CM = const.c * 100.0                         # speed of light, cm/s
OMEGA0, DELTA, ETA = 210.0, -2.0, 20.0
T_LOW, T_HIGH = 150.0, 300.0
TEMPS = (T_LOW, T_HIGH)


def occupation(omega, temp):
    return 1.0 / np.expm1(omega / (K_CM * temp))


def variance(omega, temp):
    n = occupation(omega, temp)
    return n * (n + 1)


def fast_width(delta, eta, temp, omega=OMEGA0):
    return 2 * delta**2 * variance(omega, temp) / eta


def closed_eigenvalue(delta, eta, n):
    a = 1j * delta / eta
    return 0.5 * eta * (1 + a - np.sqrt((1 + a)**2 + 4 * n * a))


def closed_width(delta, eta, temp):
    return -2 * closed_eigenvalue(delta, eta, occupation(OMEGA0, temp)).real


def rate_matrix(delta, eta, n, size=60):
    """Generator of the coherence resolved by low-mode quantum number."""
    gen = np.zeros((size, size), complex)
    for m in range(size):
        gen[m, m] -= 1j * delta * m
        if m > 0:                       # loss of a quantum, m -> m-1
            gen[m - 1, m] += eta * (n + 1) * m
            gen[m, m] -= eta * (n + 1) * m
        if m < size - 1:                # gain of a quantum, m -> m+1
            gen[m + 1, m] += eta * n * (m + 1)
            gen[m, m] -= eta * n * (m + 1)
    return gen


def thermal_weights(temp, size=60):
    w = np.exp(-OMEGA0 * np.arange(size) / (K_CM * temp))
    return w / w.sum()


def slowest_eigenvalue(delta, eta, temp):
    gen = rate_matrix(delta, eta, occupation(OMEGA0, temp))
    s = np.sqrt(thermal_weights(temp))  # similarity scaling for stability
    values = np.linalg.eigvals(gen * s[None, :] / s[:, None])
    return values[np.argmax(values.real)]


def spectrum_fwhm(delta, eta, temp):
    """Half-height width of the full absorption line."""
    gen = rate_matrix(delta, eta, occupation(OMEGA0, temp))
    p = thermal_weights(temp)
    one = np.eye(len(p))

    def line(w):
        return np.linalg.solve(-(1j * w * one + gen), p).sum().real

    guess = delta * occupation(OMEGA0, temp)
    top = minimize_scalar(lambda w: -line(w), method="bounded",
                          bounds=(guess - 0.5, guess + 0.5),
                          options={"xatol": 1e-9})
    half = -top.fun / 2
    right = brentq(lambda w: line(w) - half, top.x, top.x + 3)
    left = brentq(lambda w: line(w) - half, top.x - 3, top.x)
    return right - left


def spectral_width(delta, eta, temp):
    """Weak-coupling width for (delta/2) q^2 coupling to a damped oscillator,
    from its fluctuation spectrum, without any rate equation."""
    def integrand(w):
        absorb = 2 * OMEGA0 * eta * w / ((OMEGA0**2 - w**2)**2 + (eta * w)**2)
        return absorb**2 / (4 * np.sinh(w / (2 * K_CM * temp))**2)
    value = quad(integrand, 0, 3000, limit=500, epsabs=1e-13, epsrel=1e-9,
                 points=[OMEGA0 - 5 * eta, OMEGA0, OMEGA0 + 5 * eta])[0]
    return 2 * delta**2 / np.pi * value


# Rate equation against the operator form of damping
size, n_hot = 12, occupation(OMEGA0, T_HIGH)
b = np.diag(np.sqrt(np.arange(1, size)), 1)
bd = b.T
vec = np.zeros(size)
vec[:8] = np.random.default_rng(1).random(8)
rho = np.diag(vec)
drho = -1j * DELTA * (bd @ b) @ rho
drho = drho + ETA * (n_hot + 1) * (
    b @ rho @ bd - 0.5 * (bd @ b @ rho + rho @ bd @ b))
drho = drho + ETA * n_hot * (
    bd @ rho @ b - 0.5 * (b @ bd @ rho + rho @ b @ bd))
assert np.allclose(drho, np.diag(rate_matrix(DELTA, ETA, n_hot, size) @ vec))

# Closed eigenvalue against diagonalization, from fast to slow exchange
for temp in TEMPS:
    for d in (-0.2, -2.0, -20.0, -200.0):
        exact = closed_eigenvalue(d, ETA, occupation(OMEGA0, temp))
        assert abs(slowest_eigenvalue(d, ETA, temp) - exact) < 1e-7 * ETA

# Thermal variance and decay of number fluctuations
levels = np.arange(60)
for temp in TEMPS:
    p, n = thermal_weights(temp), occupation(OMEGA0, temp)
    dm = levels - levels @ p
    assert abs(dm**2 @ p - n * (n + 1)) < 1e-10
    for t in (0.02, 0.1):
        corr = dm @ expm(rate_matrix(0.0, ETA, n).real * t) @ (dm * p)
        assert abs(corr - n * (n + 1) * np.exp(-ETA * t)) < 1e-8

# Fast-exchange width, shift and first correction against diagonalization
for temp in TEMPS:
    var, n = variance(OMEGA0, temp), occupation(OMEGA0, temp)
    lam = slowest_eigenvalue(-0.02 * ETA, ETA, temp)
    rel = -2 * lam.real / fast_width(-0.02 * ETA, ETA, temp) - 1
    assert abs(rel / (-(1 + 5 * var) * 0.02**2) - 1) < 0.03
    assert abs(-lam.imag / (-0.02 * ETA * n) - 1) < 0.003
    # small damping: spectral route must give the same width
    ratio = spectral_width(DELTA, 0.5, temp) / fast_width(DELTA, 0.5, temp)
    assert abs(ratio - 1) < 1e-3

# Half-height width of the whole line against the slowest eigenvalue
line_widths = [spectrum_fwhm(DELTA, ETA, t) for t in TEMPS]
full_widths = [closed_width(DELTA, ETA, t) for t in TEMPS]
assert np.allclose(line_widths, full_widths, rtol=3e-3)

# The claimed ratio: formula against diagonalization at very weak coupling
ratio_formula = 4 * np.cosh(OMEGA0 / (2 * K_CM * T_HIGH))**2
weak = [-2 * slowest_eigenvalue(-0.005 * ETA, ETA, t).real for t in TEMPS]
assert abs(weak[1] / weak[0] / ratio_formula - 1) < 5e-4
assert abs(ratio_formula - 5.1) < 0.05

# Slow exchange in the rate equation: width 2 eta n, and a different ratio.
# For a real mode this limit also needs |delta| << omega0.
slow = [-2 * slowest_eigenvalue(-500 * ETA, ETA, t).real for t in TEMPS]
slow_formula = [2 * ETA * occupation(OMEGA0, t) for t in TEMPS]
assert np.allclose(slow, slow_formula, rtol=1e-4)

# Sizes of neglected effects
widths = [fast_width(DELTA, ETA, t) for t in TEMPS]
ratio_full = full_widths[1] / full_widths[0]
damped = [spectral_width(DELTA, ETA, t) for t in TEMPS]
ratio_damped = damped[1] / damped[0]
assert abs(ratio_damped / ratio_formula - 1) < 0.03
eta_growth = ((1 + 2 * occupation(OMEGA0 / 2, T_HIGH))
              / (1 + 2 * occupation(OMEGA0 / 2, T_LOW)))
LIFETIME = 1e-9
life_width = 1 / (2 * np.pi * C_CM * LIFETIME)
ratio_life = (widths[1] + life_width) / (widths[0] + life_width)
BEND = 630.0
both = [variance(OMEGA0, t) + variance(BEND, t) for t in TEMPS]
background = (widths[1] - 4 * widths[0]) / 3
limit = brentq(lambda d: closed_width(d * ETA, ETA, T_HIGH)
               / closed_width(d * ETA, ETA, T_LOW)
               - 0.99 * ratio_formula, 0.005, 0.3)

print(f"low mode omega0 = {OMEGA0:.0f} cm^-1")
print(f"shift per quantum delta = {DELTA:.1f} cm^-1")
print(f"damping eta = {ETA:.1f} cm^-1")
print(f"low-mode energy decay time = {1e12/(2*np.pi*C_CM*ETA):.3f} ps")
print(f"|delta|/eta = {abs(DELTA)/ETA:.2f}")
for i, temp in enumerate(TEMPS):
    n = occupation(OMEGA0, temp)
    lam = closed_eigenvalue(DELTA, ETA, n)
    print(f"--- T = {temp:.0f} K")
    print(f"kT = {K_CM*temp:.2f} cm^-1")
    print(f"x = hbar omega0/kT = {OMEGA0/(K_CM*temp):.4f}")
    print(f"occupation n = {n:.4f}")
    print(f"variance n(n+1) = {n*(n+1):.4f}")
    print(f"fast-exchange FWHM = {widths[i]:.4f} cm^-1")
    print(f"dephasing time = {1e12/(np.pi*C_CM*widths[i]):.1f} ps")
    print(f"closed-form FWHM = {full_widths[i]:.4f} cm^-1")
    print(f"half-height FWHM of spectrum = {line_widths[i]:.4f} cm^-1")
    print(f"fast-exchange shift delta*n = {DELTA*n:.4f} cm^-1")
    print(f"closed-form shift = {-lam.imag:.4f} cm^-1")
    print(f"FWHM with finite mode width = {damped[i]:.4f} cm^-1")
print("--- ratios of widths, 300 K to 150 K")
print(f"fast exchange, 4 cosh^2 = {ratio_formula:.3f}")
print(f"diagonalization, |delta|/eta = 0.005: {weak[1]/weak[0]:.3f}")
print(f"closed form, example coupling = {ratio_full:.3f}")
print(f"slow exchange limit = {slow_formula[1]/slow_formula[0]:.3f}")
print(f"|delta|/eta that lowers closed-form ratio by 1% = {limit:.3f}")
print("--- neglected effects")
print(f"ratio with finite mode width = {ratio_damped:.3f}")
print(f"eta growth, decay to two 105 cm^-1 phonons = {eta_growth:.3f}")
print(f"ratio with that growing eta = {ratio_formula/eta_growth:.3f}")
print(f"lifetime width for {LIFETIME*1e9:.0f} ns = {life_width:.4f} cm^-1")
print(f"ratio with temperature-independent lifetime width added = {ratio_life:.3f}")
print(f"ratio with equal {BEND:.0f} cm^-1 mode = {both[1]/both[0]:.3f}")
for omega in (OMEGA0 - 10, OMEGA0 + 10):
    r = variance(omega, T_HIGH) / variance(omega, T_LOW)
    print(f"ratio for omega0 = {omega:.0f} cm^-1: {r:.3f}")
print(f"constant width that gives ratio 4 = {background:.4f} cm^-1")
print("PASS")
```

It prints:

```
low mode omega0 = 210 cm^-1
shift per quantum delta = -2.0 cm^-1
damping eta = 20.0 cm^-1
low-mode energy decay time = 0.265 ps
|delta|/eta = 0.10
--- T = 150 K
kT = 104.26 cm^-1
x = hbar omega0/kT = 2.0143
occupation n = 0.1540
variance n(n+1) = 0.1777
fast-exchange FWHM = 0.0711 cm^-1
dephasing time = 149.4 ps
closed-form FWHM = 0.0698 cm^-1
half-height FWHM of spectrum = 0.0698 cm^-1
fast-exchange shift delta*n = -0.3079 cm^-1
closed-form shift = -0.3034 cm^-1
FWHM with finite mode width = 0.0720 cm^-1
--- T = 300 K
kT = 208.51 cm^-1
x = hbar omega0/kT = 1.0071
occupation n = 0.5755
variance n(n+1) = 0.9066
fast-exchange FWHM = 0.3626 cm^-1
dephasing time = 29.3 ps
closed-form FWHM = 0.3442 cm^-1
half-height FWHM of spectrum = 0.3441 cm^-1
fast-exchange shift delta*n = -1.1509 cm^-1
closed-form shift = -1.1145 cm^-1
FWHM with finite mode width = 0.3662 cm^-1
--- ratios of widths, 300 K to 150 K
fast exchange, 4 cosh^2 = 5.103
diagonalization, |delta|/eta = 0.005: 5.103
closed form, example coupling = 4.934
slow exchange limit = 3.738
|delta|/eta that lowers closed-form ratio by 1% = 0.053
--- neglected effects
ratio with finite mode width = 5.090
eta growth, decay to two 105 cm^-1 phonons = 1.885
ratio with that growing eta = 2.707
lifetime width for 1 ns = 0.0053 cm^-1
ratio with temperature-independent lifetime width added = 4.818
ratio with equal 630 cm^-1 mode = 5.335
ratio for omega0 = 200 cm^-1: 4.993
ratio for omega0 = 220 cm^-1: 5.220
constant width that gives ratio 4 = 0.0261 cm^-1
PASS
```
